# Diffusion length, current and voltage under particle fluence: limits and scaling

## Premises

- Uniform p-type base, electrons as minority carriers, low injection, one dimension. The junction edge is at $x=0$. The base is semi-infinite except in the section on thickness.
- Particles create recombination centres uniformly in depth, with density $N_i=\eta_i\Phi$ for type $i$ at fluence $\Phi$. No annealing.
- The diffusivity $D$, acceptor density $N_A$ and intrinsic density $n_i$ keep their initial values.
- All photocurrent and all dark current come from the base, and the two superpose. $J$ is the short-circuit current density; $\ln$ is the natural logarithm.

## Diffusion length and dimensionless groups

Capture rates add: $1/\tau=1/\tau_0+\sum_i\sigma_i v\,\eta_i\Phi$, with capture cross-section $\sigma_i$ and thermal speed $v$. Dividing by $D$ and using $L^2=D\tau$,

$$\frac1{L^2}=\frac1{L_0^2}+K\Phi,\qquad K=\frac{v}{D}\sum_i\sigma_i\eta_i .$$

Both $1/L^2$ and $\Phi$ are inverse areas, so $K$ is dimensionless. One group controls the length:

$$u=KL_0^2\Phi,\qquad s\equiv\frac{L_0}{L}=\sqrt{1+u}.$$

- $u\ll1$: $L/L_0=1-u/2+3u^2/8-\dots$
- $u\gg1$: $L=(K\Phi)^{-1/2}\,[1-1/(2u)+\dots]$. The leading term has lost $L_0$.
- Crossover: $\Phi_0=1/(KL_0^2)$.

Since $K$ and $\Phi$ enter as a product, a larger $K$ shifts every curve to lower $\Phi$ without changing its shape on a logarithmic fluence axis.

## Voltage at fixed current

For the long base $J_0=qDn_i^2/(N_AL)\propto s$. From $J=J_0(e^{qV/kT}-1)$ with $J\gg J_0$,

$$\Delta V_{oc}=-\frac{kT}{q}\ln s=-\frac{kT}{2q}\ln(1+u).$$

- $u\ll1$: $\Delta V_{oc}=-(kT/2q)(u-u^2/2+\dots)$, linear in fluence.
- $u\gg1$: $\Delta V_{oc}=-(kT/2q)(\ln u+1/u+\dots)$, a fixed loss per decade.

## Current

**One wavelength.** Photon flux $F$ enters the base with absorption coefficient $\alpha$. The excess density obeys $Dn''-Dn/L^2+\alpha Fe^{-\alpha x}=0$, with $n(0)=0$ and $n$ bounded:

$$n=\frac{\alpha FL^2}{D(1-\alpha^2L^2)}\left(e^{-\alpha x}-e^{-x/L}\right),\qquad \frac{Dn'(0)}{F}=\frac{\alpha L}{1+\alpha L}.$$

The point $\alpha L=1$ follows by continuity.

**Spectrum.** Assume a model spectrum with photon flux uniform in $\ln\alpha$ from $\alpha_1$ to $\alpha_2$. If $J_m$ is the current for complete collection,

$$J=\frac{J_m}{\ln(\alpha_2/\alpha_1)}\int_{\alpha_1}^{\alpha_2}\frac{L\,d\alpha}{1+\alpha L}=\frac{J_m}{\ln(\alpha_2/\alpha_1)}\ln\frac{1+\alpha_2L}{1+\alpha_1L}.$$

With $a=\alpha_1L_0$, $b=\alpha_2L_0$ and $M=\ln[(1+b)/(1+a)]$, the ratio to the initial current is

$$j=\frac1M\ln\frac{s+b}{s+a}.$$

**Regimes.**

1. $u\ll1$: $j\simeq1-\dfrac{u}{2M}\left(\dfrac1{1+a}-\dfrac1{1+b}\right)$.
2. $1+a\ll\sqrt u\ll b$: $M(1-j)\simeq\ln\dfrac{\sqrt u}{1+a}+\dfrac{a}{\sqrt u}-\dfrac{\sqrt u}{b}$. The loss is logarithmic.
3. $\sqrt u\gg b$ and $u\gg1$: $j\simeq\dfrac1M\left(\dfrac{b-a}{\sqrt u}-\dfrac{b^2-a^2}{2u}\right)$. The current falls as $\Phi^{-1/2}$.

**Logarithmic law.** An interpolation that tends to 1 at zero fluence and has the leading term of regime 2 is

$$j\approx1-C\ln\left(1+\frac{\Phi}{\Phi_x}\right),\quad C=\frac1{2M},\quad \Phi_x=\frac{(1+a)^2}{KL_0^2}=\frac{(1/L_0+\alpha_1)^2}{K}.$$

- $a\ll1$: $\Phi_x\to\Phi_0$; current and voltage share a crossover.
- $a\gg1$: $\Phi_x\to\alpha_1^2/K$; the current holds until $L$ approaches $1/\alpha_1$. For $1\ll\sqrt u\ll a\ll b$ the loss is $1-j\simeq\sqrt u/(aM)$, a square-root onset that the interpolation lacks.
- For $b\gg1+a$ the initial slope of the interpolation is too small by the factor $1+a$.
- The logarithm ends near $L=1/\alpha_2$, at $\Phi_2=\alpha_2^2/K$ for $b\gg1$.

## Voltage with the current loss included

$$\Delta V_{oc}=\frac{kT}{q}\left(-\ln s+\ln j\right).$$

- $u\ll1$: $\Delta V_{oc}\simeq-\dfrac{kT}{2q}u\left[1+\dfrac1M\left(\dfrac1{1+a}-\dfrac1{1+b}\right)\right]$.
- $\sqrt u\gg b$ and $u\gg1$, still with $J\gg J_0$: $\Delta V_{oc}\simeq-\dfrac{kT}{q}\ln\dfrac{uM}{b-a}$. The slope per decade is twice that at fixed current.

## Base thickness

Let the base end at $x=W$ on a surface without recombination. The dark profile is $\cosh[(W-x)/L]/\cosh(W/L)$, so $J_0\propto\tanh(W/L)/L$. At fixed $J$,

$$\Delta V_{oc}=-\frac{kT}{q}\ln\frac{L_0\tanh(W/L)}{L\tanh(W/L_0)}.$$

- $W\ll L$: $\Delta V_{oc}\simeq-(kT/q)[\ln(1+u)-K\Phi W^2/3]$. Recombination fills the volume, $J_0\propto W/L^2$, and the leading loss is twice that of the long base.
- $L\ll W$: $\tanh(W/L)\simeq1-2e^{-2W/L}$, and the long-base slope returns.
- For $W<L_0$ the crossover $L=W$ lies at $\Phi_W=(1/W^2-1/L_0^2)/K$.

## Numbers: a 2 Ω cm Si base with a larger damage coefficient

Given: resistivity 2 Ω cm and temperature 300 K. Assumed model parameters:

- $K=$ 3 × 10⁻¹⁰, against a reference $K_r=$ 10⁻¹⁰; $L_0=$ 100 µm
- $\alpha_1=$ 50 cm⁻¹, $\alpha_2=$ 10⁴ cm⁻¹, $J_m=$ 42 mA/cm²
- hole mobility 450 and electron mobility 1200 cm²/(V s), $n_i=$ 10¹⁰ cm⁻³

Full ionisation gives $N_A=1/(q\rho\mu_p)=$ 6.94 × 10¹⁵ cm⁻³, and the Einstein relation gives $D=$ 31.0 cm²/s. The unirradiated model cell has $J=$ 33.4 mA/cm² and $V_{oc}=$ 576 mV. At open circuit its electron density at the junction edge is $JL_0/(qD)=$ 6.71 × 10¹³ cm⁻³, below a tenth of $N_A$.

Here $a=$ 0.500, $b=$ 100 and $C=$ 0.119.

| Crossover (cm⁻²) | with $K$ | with $K_r$ |
|---|---|---|
| $\Phi_0$, length and voltage | 3.33 × 10¹³ | 1.00 × 10¹⁴ |
| $\Phi_x$, logarithmic current loss | 7.50 × 10¹³ | 2.25 × 10¹⁴ |
| $\Phi_2$, end of the logarithm | 3.33 × 10¹⁷ | 1.00 × 10¹⁸ |

Results with $K$; voltages in mV:

| $\Phi$ (cm⁻²) | $L$ (µm) | $j$ | logarithmic law | $\Delta V_{oc}$, fixed $J$ | $\Delta V_{oc}$, with $j$ |
|---|---|---|---|---|---|
| 10¹³ | 87.7 | 0.979 | 0.985 | −3.39 | −3.94 |
| 10¹⁴ | 50.0 | 0.881 | 0.899 | −17.9 | −21.2 |
| 10¹⁵ | 18.0 | 0.679 | 0.684 | −44.4 | −54.4 |
| 10¹⁶ | 5.76 | 0.447 | 0.418 | −73.8 | −94.6 |

- At these four fluences the logarithmic law departs from $j$ by at most 0.029.
- For $u\gg1$ at fixed current, each decade of fluence costs 29.8 mV. The leading term of regime 2 gives a current loss per decade of 0.273 of the initial current; the full $j$ falls by 0.231 between 10¹⁵ and 10¹⁶ cm⁻².
- The larger coefficient divides all crossover fluences by 3.00. At equal fluence, when $u\gg1$ for both coefficients, it costs a further $(kT/2q)\ln(K/K_r)=$ 14.2 mV at fixed current. In the leading term of regime 2, the further current loss is $C\ln(K/K_r)=$ 0.130 of the initial current.
- A thin variant with assumed $W=$ 20 µm and a rear surface without recombination has $\Phi_W=$ 8.00 × 10¹⁴ cm⁻². At 10¹⁴ cm⁻² and fixed current it loses 34.9 mV, against 17.9 mV for the long base.